# Steady Oxide Thickness and Its Relaxation in a Peroxide-Ammonia Clean, part 2

A silicon wafer lies in a warm aqueous mixture of hydrogen peroxide, which oxidizes the silicon, and ammonia; the alkaline solution slowly dissolves the oxide. The oxide thickness \(x(t)\ge0\) obeys

\[
\frac{dx}{dt}=A\,e^{-x/L}-E ,\qquad A,\;L,\;E>0 .
\]

Here \(A\) is the growth rate on bare silicon, \(L\) the decay length of the growth rate, and \(E\) the dissolution rate while oxide is present. Both rates are in oxide thickness per unit time. The model takes the film as uniform, its thickness as continuous, and \(A\), \(L\) and \(E\) as constant during the clean.

For \(A>E\) there is a stable steady thickness

\[
x_*=L\ln\frac{A}{E}.
\]

The final relaxation rate is \(E/L\), with time constant \(\tau=L/E\). Let \(d=x-x_*\) and \(w=e^{d/L}-1\), with the subscript 0 marking the start. Then

\[
w(t)=w_0e^{-t/\tau},\qquad
d(t)=L\ln\left(1+w_0e^{-t/\tau}\right).
\]

Equivalently,

\[
e^{x/L}=\frac AE+\left(e^{x_0/L}-\frac AE\right)e^{-t/\tau}.
\]

For a film much thicker than \(x_*\), dissolution alone removes the excess \(d_0\) in a time \(d_0/E\), before the final exponential tail.

Silicon is assumed to leave only by way of its oxide. With \(n_{\text{ox}}\) and \(n_{\text{Si}}\) the numbers of silicon atoms per volume in the oxide and in the crystal, making an oxide thickness \(h\) consumes a crystal thickness \(rh\), where \(r=n_{\text{ox}}/n_{\text{Si}}\). In the steady state the silicon surface therefore still recedes at \(rE\). A rough oxide density of 2.2 g/cm\(^3\) gives \(r=0.442\).

The example has \(A=100\) nm/min, \(L=0.12\) nm, \(E=0.2\) nm/min, \(x_*=0.746\) nm and \(\tau=0.60\) min. The clean lasts 10 min; one wafer enters bare, another with 2.0 nm of oxide. The margin for reaching the steady thickness is 0.01 nm.

The closing table also checks two early approximations: the logarithmic law \(x\approx L\ln(1+At/L)\) from bare silicon, and linear thinning \(x\approx x_0-Et\) from a thick film.

### (g) The peroxide runs low and \(A\) falls below \(E\). What happens to the film?

**Solution.** For \(A<E\) the net rate on bare silicon, \(A-E\), is already negative. Growth is weaker still under an oxide, so \(dx/dt<0\) at every \(x\ge0\). No film thickness can be held, and an existing film disappears.

The solution repeated at the head of this half remains valid while oxide is present. To see this without using \(x_*\), let \(u=e^{x/L}\). Then

\[
\frac{du}{dt}=\frac uL\left(\frac Au-E\right)=\frac{A-Eu}{L}
=-\frac1\tau\left(u-\frac AE\right),
\]

which is linear for any \(A\) and \(E\). The film vanishes when \(u=1\):

\[
1-\frac AE=\left(e^{x_0/L}-\frac AE\right)e^{-t_0/\tau}
\quad\Rightarrow\quad
t_0=\tau\ln\frac{e^{x_0/L}-A/E}{1-A/E}.
\]

Suppose that \(A\) drops to 0.1 nm/min, with \(L\) and \(E\) unchanged, when the film has its former steady thickness. Then \(e^{x_0/L}=500\), \(A/E=0.5\), and

\[
t_0=0.60\ln\frac{499.5}{0.5}\ \text{min}=4.14\ \text{min}.
\]

With no growth at all, the film would last \(0.746/0.2=3.73\) min. The weak remaining growth delays its end by about 0.4 min.

As \(A\) approaches \(E\) from below, the denominator tends to zero and \(t_0\) grows without limit. At \(A=E\), the solution is \(u=1+(e^{x_0/L}-1)e^{-t/\tau}\): the film tends to zero thickness but does not reach it in a finite time.

After \(t_0\) the equation for \(x\) no longer applies, because dissolution at rate \(E\) needs oxide to dissolve. Oxide can then be removed no faster than it forms. In addition, an ammonia solution can attack bare silicon directly, a reaction that the model does not contain. In this continuous model, failure of the condition \(A>E\) thus means the loss of the protecting film, not merely a thinner film. If oxide comes in whole layers, as in part (h), the loss is gradual: the share of bare surface grows as \(A\) falls, and at \(A=E\) it is already about one half with the rates used there, or about 0.8 if the growth rate is taken at the middle of the new layer.

### (h) The steady film is about two molecular layers thick. What changes if oxide is gained and lost in whole layers?

**Solution.** The volume per SiO\(_2\) unit is \(1/n_{\text{ox}}\), and its cube root gives a layer height \(a=0.357\) nm. This is about three times \(L\), so treating thickness as continuous is a severe simplification. To judge its effect, consider the opposite extreme: independent columns, each with a whole number \(n\) of layers. A column gains a layer with probability per time \(\lambda_n\) and loses one with probability per time \(\mu\):

\[
\lambda_n=\frac Aa e^{-na/L}\quad(n\ge0),\qquad
\mu=\frac Ea\quad(n\ge1).
\]

Multiplied by \(a\), these are the growth and dissolution rates of the continuous model, with the growth rate taken at the bottom of the layer being added. Since the growth rate falls about twentyfold across one layer, this is a choice, and its effect is noted below.

*Steady distribution.* Let \(p_n\) be the steady probability of \(n\) layers. Columns pass between \(0,\dots,n\) and the higher numbers solely by the steps \(n\to n+1\) and \(n+1\to n\). In the steady state these flows cancel, \(\mu p_{n+1}=\lambda_np_n\), or

\[
\frac{p_{n+1}}{p_n}=\frac AE e^{-na/L}.
\]

Multiply the ratios from 0 to \(n-1\), using \(0+1+\dots+(n-1)=n(n-1)/2\):

\[
\frac{p_n}{p_0}=\left(\frac AE\right)^n
\exp\left[-\frac{a}{2L}\,n(n-1)\right].
\]

Now write \((A/E)^n=e^{nx_*/L}\) and complete the square in the exponent:

\[
\frac{nx_*}{L}-\frac{a}{2L}(n^2-n)
=-\frac{a}{2L}\left(n-\frac{x_*}{a}-\frac12\right)^2+\text{constant}.
\]

This is a Gaussian weight in \(n\), centred at \(x_*/a+1/2\), with variance \(L/a\). If the restriction to whole, non-negative \(n\) has little effect, the thickness \(na\) has

\[
\text{mean}\approx x_*+\frac a2,\qquad
\text{spread}\approx a\sqrt{\frac La}=\sqrt{aL}.
\]

Here these estimates are 0.924 nm and 0.207 nm. Numerical diagonalization of the equations for the column probabilities gives 0.925 nm and 0.210 nm. The mean lies 0.179 nm above \(x_*\), which is 24 % of \(x_*\). For these rates the cause is the curvature of the exponential. Columns thinner than average gain more growth than thicker columns lose, so unevenness raises the average growth rate, and a thicker mean film is needed for balance. The net shift, however, depends on the choice made for \(\lambda_n\). If the growth rate is taken at the middle of the new layer, at \((n+\tfrac12)a\), every \(\lambda_n\) is lowered by the factor \(e^{-a/(2L)}\). This acts like a smaller \(A\), moves the centre down by \(a/2\), and gives a mean of 0.745 nm. If \(1/\lambda_n\) is set equal to the time the continuous growth law needs to add the layer, the mean is 0.705 nm. The spread stays near 0.20 to 0.21 nm, and the slowest relaxation rate found below is the same to three digits in all three cases.

*Relaxation.* The variable that made the continuous problem linear also helps here. Let \(F_n=e^{na/L}\). A gain multiplies it by \(e^{a/L}\), and a loss by \(e^{-a/L}\). For \(n\ge1\) its mean rate of change, starting from \(n\) layers, is

\[
\lambda_nF_n\left(e^{a/L}-1\right)-\mu F_n\left(1-e^{-a/L}\right).
\]

Because \(\lambda_nF_n=A/a\), the first term does not depend on \(n\). The second is \(F_n\) times a constant. The average of \(F_n\) over many columns therefore relaxes at the rate

\[
k_a=\frac Ea\left(1-e^{-a/L}\right),
\]

apart from a correction due to empty columns, which cannot lose a layer. Empty columns are rare here. The formula for \(p_n/p_0\) gives the weights 1, 500, \(1.3\times10^4\), \(1.7\times10^4\) and \(1.1\times10^3\) for \(n=0\) to 4, so \(p_0\approx3\times10^{-5}\).

For \(a\ll L\), \(1-e^{-a/L}\approx a/L\), and \(k_a\) returns to \(E/L\). For the actual layer height,

\[
k_a=\frac{0.2}{0.357}\left(1-e^{-2.97}\right)\text{min}^{-1}
\approx0.532\ \text{min}^{-1}.
\]

Diagonalization gives 0.532 min\(^{-1}\) for the slowest relaxation rate, which is 0.319 of \(E/L\). With a layer height of \(L/50\), the ratio is 0.990, which shows the return to the continuous result.

The layered film thus has a final time constant of about 1.9 min instead of 0.60 min. A column that is one layer too thick must wait for a whole layer to leave, and this happens at rate \(E/a\). Since \(1-e^{-a/L}<1\), \(k_a\) cannot exceed that rate, however small \(L\) is.

The result \(E/L\) therefore belongs to a film whose thickness responds smoothly on the scale of \(L\). A real oxide is neither perfectly uniform nor made of independent columns: neighbouring units are bonded, and an amorphous film has no flat layers. The two calculations show how much the answer depends on this point, but they are not proven bounds for a real film.

### (i) How do bath temperature, peroxide loss and peroxide supply affect the result, and how does the example compare with a real clean?

**Solution.** *Temperature.* Suppose that the bath is at 348 K instead of 343 K. Let the growth prefactor and the dissolution rate have assumed activation energies of 0.3 and 0.8 eV, with \(L\) held fixed. A rate with activation energy \(Q\) changes by the factor

\[
\exp\left[\frac{Q}{k_B}\left(\frac1{343\ \text{K}}-\frac1{348\ \text{K}}\right)\right],
\]

where \(k_B\) is the Boltzmann constant. This is 1.16 for \(A\) and 1.48 for \(E\). The steady thickness changes by

\[
L\ln\frac{1.16}{1.48}=-0.029\ \text{nm},
\]

while the final rate rises from 1.67 to 2.46 min\(^{-1}\). The thickness responds to the difference of the activation energies, and the final rate responds to that of dissolution alone. With these assumed values the thickness changes by 4 % and the rate by 48 %.

*Peroxide loss.* If \(A\) is halved with \(E\) and \(L\) fixed, the steady thickness falls by \(L\ln2=0.083\) nm. The final rate is unchanged. Suppose that the halving is sudden and the film was steady before it. The film is then too thick by \(d_0=L\ln2\), so \(w_0=e^{\ln2}-1=1\), and

\[
d(t)=L\ln\left(1+e^{-t/\tau}\right).
\]

After one time constant the remaining excess is \(0.12\ln1.368=0.038\) nm. The film follows such a change within a few minutes.

A gradual loss, \(A=A_0e^{-\gamma t}\), lowers the momentary balance thickness \(L\ln(A/E)\) at the rate \(L\gamma\). Look for a film that thins at this same rate, with a constant lag \(d\) above the balance. Its growth rate is \(Ee^{-d/L}\), so the rate equation requires

\[
-L\gamma=Ee^{-d/L}-E
\quad\Rightarrow\quad
d=-L\ln(1-\gamma\tau).
\]

Such a lag exists for \(\gamma\tau<1\), while the balance thickness is still positive. For \(\gamma\tau\ll1\) it is about \(L\gamma\tau\), a small fraction of \(L\). If \(\gamma\tau\ge1\), the balance falls at least as fast as dissolution can thin the film, and the film cannot keep up.

*Peroxide supply.* The model assumes that the reaction is not starved of peroxide. Making one SiO\(_2\) unit takes two peroxide molecules, Si + 2H\(_2\)O\(_2\) → SiO\(_2\) + 2H\(_2\)O. The greatest demand occurs at growth rate \(A\). With the molar mass 60.1 g/mol it is

\[
2\times\frac{2.2}{60.1}\ \frac{\text{mol}}{\text{cm}^3}\times10^{-5}\ \frac{\text{cm}}{\text{min}}
=7.3\times10^{-7}\ \frac{\text{mol}}{\text{cm}^2\,\text{min}} .
\]

The greatest diffusive supply is the diffusivity times the concentration, divided by the thickness of the still liquid layer. The rough values \(3\times10^{-5}\) cm\(^2\)/s, 1.5 mol/L and 50 µm give \(9\times10^{-6}\) mol cm\(^{-2}\) s\(^{-1}\), or \(5.4\times10^{-4}\) mol cm\(^{-2}\) min\(^{-1}\). The demand is 0.14 % of this. In the steady state it is smaller by a further factor \(A/E=500\). Transport through the liquid is therefore not the limit for these numbers.

*The real case.* Peroxide-ammonia cleans leave a chemical oxide of very roughly 1 nm or somewhat less, and warm mixtures dissolve oxide at rates of very roughly tenths of a nanometre per minute. The chosen \(E\) and the resulting \(x_*\) lie in this regime; more dilute or cooler baths can dissolve oxide much more slowly. The values of \(A\) and \(L\) are round model parameters, not measured properties of a particular bath. A large effect comes from the assumption of continuous, uniform thickness. In the layered model, dropping it moves the final time constant from 0.6 to 1.9 min, a larger change than that found above for a bath 5 K too hot. The layered mean lies between 0.70 and 0.93 nm, depending on how the growth rate is assigned to a layer, so neither the size nor the sign of its shift from 0.75 nm is fixed by the model. The thickness is thus best quoted as 0.7 to 0.9 nm across the models, and the final time constant as of order one minute.

The time needed to remove particles and residues lies outside the model. If a steady oxide thickness is also wanted, the immersion must allow for the thickest incoming oxide: about \(d_0/E\) to dissolve the excess, and then several final time constants. Here \(E\) must be the rate for the incoming oxide, which can differ from that of the chemical oxide grown in the bath; the model uses one value for both. The layered model needs longer than the continuous one. Columns that start with five or six layers, 2.0 nm on average, are, with the rates of part (h), still about 0.04 nm above their steady mean after 10 min. The excess is then decaying at only about 0.42 min\(^{-1}\), below the final rate, and it falls under 0.01 nm after about 13 min. Once the film is steady, longer immersion brings little change in oxide thickness but continues to consume silicon at about \(rE\). This rule holds while \(A>E\), the bath is stable and silicon is lost mainly through its oxide. The numerical output lists the inputs and results at higher resolution.

## Values computed for the example and the checks

```
growth rate on bare silicon A = 100 nm/min
decay length L = 0.12 nm
dissolution rate E = 0.2 nm/min
ratio A/E = 500, ln(A/E) = 6.2146
steady thickness = 0.7458 nm = 7.458 angstrom
final relaxation rate E/L = 1.6667 per min
time constant L/E = 0.60 min = 36 s
measured final rate, bare start = 1.6676 per min
measured final rate, thick start = 1.6658 per min
measured final rate, 10 A = 1.6676 per min
thick start = 2.0 nm
t =  0.02 min: from bare 0.3425 nm, from thick 1.9960 nm
t =  0.10 min: from bare 0.5222 nm, from thick 1.9800 nm
t =  0.60 min: from bare 0.6909 nm, from thick 1.8800 nm
t =  1.00 min: from bare 0.7207 nm, from thick 1.8000 nm
t =  2.00 min: from bare 0.7414 nm, from thick 1.6001 nm
t =  5.00 min: from bare 0.7457 nm, from thick 1.0136 nm
t = 10.00 min: from bare 0.7458 nm, from thick 0.7460 nm
logarithmic law at 0.02 min = 0.3446 nm
linear thinning at 1 min = 1.8000 nm
margin around steady thickness = 0.01 nm
time to margin from bare = 1.515 min
time to margin from thick = 7.737 min
clean time = 10 min
oxide density (rough) = 2.2 g/cm3
silicon-atom density ratio oxide/crystal = 0.442
oxide made in clean, bare start = 2.746 nm
silicon lost in clean, bare start = 1.212 nm
weak growth A = 0.1 nm/min: steady film gone in 4.144 min
molecular layer height = 0.357 nm
layered film: mean = 0.925 nm, spread = 0.210 nm
layered mean minus steady thickness = 0.179 nm
layered film: slowest rate = 0.5321 per min
layered rate over E/L = 0.319
same ratio with layer height L/50 = 0.9901
bath temperature = 343 K, error = 5 K
assumed barriers: growth 0.3 eV, dissolution 0.8 eV
steady thickness shift, hot bath = -0.0292 nm
final rate, hot bath = 2.459 per min
steady thickness shift, A halved = -0.0832 nm
peroxide (rough) = 1.5 mol/L, liquid layer (rough) = 50 um
peroxide diffusivity (rough) = 3e-05 cm2/s
greatest peroxide demand over supply = 0.136 %
```
